# Tunnelling exponents of SiO2 and HfO2 films at equal capacitance: a program that tests the result

```python
"""Low-bias tunnelling exponents of two insulators at equal capacitance.

Result under test: S = 2 d sqrt(2 m phi)/hbar, and at equal capacitance
R = S_HfO2/S_SiO2 = eps_H sqrt(m_H phi_H) / (eps_S sqrt(m_S phi_S)).
d: thickness (nm); phi: barrier above the Fermi level (eV); m: tunnelling
mass (free-electron masses); eps: static relative permittivity;
kappa: decay constant (1/nm); EOT: equivalent SiO2 thickness (nm).
The exponents are checked by integrating the Schroedinger equation,
the capacitances by solving a discretized Laplace equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import digamma

# 2 m_e / hbar^2 in 1/(eV nm^2), and e^2 (Gaussian) in eV nm
TWO_M = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
FERMI = 5.0        # kinetic energy in the metal plates, eV
EOT = 1.0          # nm
TEMPERATURE = 360.0
INTERLAYER = 0.5   # nm of SiO2 below HfO2

# gap, optical permittivity and breakdown field are rough typical values
films = {
    "SiO2": dict(eps=3.9, phi=3.1, m=0.42, gap=9.0, opt=2.1, fbd=10.0),
    "HfO2": dict(eps=22.0, phi=1.5, m=0.17, gap=5.8, opt=4.0, fbd=4.0),
}
eps_ox = films["SiO2"]["eps"]


def transmission(layers, bias=0.0):
    """Transmission at the emitter Fermi level; layers = (d, phi, m).

    The state is (psi, psi'/m), integrated from collector to emitter.
    A nonzero bias is meant for a single layer (uniform field).
    """
    assert bias == 0.0 or len(layers) == 1
    total = sum(layer[0] for layer in layers)
    v_left = np.sqrt(TWO_M * FERMI)
    v_right = np.sqrt(TWO_M * (FERMI + bias))
    state = np.array([1.0 + 0j, 1j * v_right])
    right = total
    for thickness, phi, mass in reversed(layers):
        def slope(x, y, phi=phi, mass=mass):
            height = phi - bias * x / total
            return [mass * y[1], TWO_M * height * y[0]]
        sol = solve_ivp(slope, (right, right - thickness), state,
                        method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
        right -= thickness
    amplitude = 2 / (state[0] + state[1] / (1j * v_left))
    return v_right / v_left * abs(amplitude)**2


def laplace_charge(layers):
    """4 pi times charge per area at unit voltage; layers = (d, eps)."""
    cells = np.concatenate([np.full(20, eps / (d / 20))
                            for d, eps in layers])
    matrix = (np.diag(cells[:-1] + cells[1:])
              - np.diag(cells[1:-1], 1) - np.diag(cells[1:-1], -1))
    source = np.zeros(len(cells) - 1)
    source[0] = cells[0]
    potential = np.linalg.solve(matrix, source)
    return cells[0] * (1 - potential[0])


def biased_exponent(film, bias):
    phi = film["phi"]
    return (4 * film["d"] * np.sqrt(TWO_M * film["m"]) / (3 * bias)
            * (phi**1.5 - (phi - bias)**1.5))


def image_energy(x, d, eps):
    """Image energy of an electron between two ideal metal planes."""
    return E2 / (4 * eps * d) * (2 * np.euler_gamma + digamma(x / d)
                                + digamma(1 - x / d))


def image_exponent(film):
    d, n = film["d"], 40000
    x = (np.arange(n) + 0.5) * d / n
    height = film["phi"] + image_energy(x, d, film["opt"])
    return 2 * np.sqrt(TWO_M * film["m"]) * np.sum(
        np.sqrt(np.maximum(height, 0))) * d / n


def thermal_factor(film):
    """Thermal average of exp(-S(E)) over its value at the Fermi level."""
    kt = const.k * TEMPERATURE / const.e
    s, phi = film["S"], film["phi"]

    def integrand(energy):
        gain = np.exp(s * (1 - np.sqrt(max(1 - energy / phi, 0))))
        return gain / (4 * kt * np.cosh(energy / (2 * kt))**2)
    below = quad(integrand, -1.0, phi, points=[0.0, 0.3], limit=300)[0]
    above = np.exp(s) / (1 + np.exp(phi / kt))
    return below + above, above


for name, f in films.items():
    f["d"] = EOT * f["eps"] / eps_ox
    f["kappa"] = np.sqrt(TWO_M * f["m"] * f["phi"])
    f["S"] = 2 * f["kappa"] * f["d"]
    # capacitance of the film against that of the SiO2 reference
    assert abs(laplace_charge([(f["d"], f["eps"])]) * EOT / eps_ox - 1) < 1e-9
    # exponent from the growth of -ln T with thickness
    f["T"] = transmission([(f["d"], f["phi"], f["m"])])
    thicker = transmission([(1.5 * f["d"], f["phi"], f["m"])])
    f["S_num"] = 2 * np.log(f["T"] / thicker)
    assert abs(f["S_num"] / f["S"] - 1) < 1e-4
    # prefactor of the thick-barrier formula
    v, w = np.sqrt(TWO_M * FERMI), f["kappa"] / f["m"]
    f["pre"] = 16 * v**2 * w**2 / (v**2 + w**2)**2
    assert abs(f["pre"] * np.exp(-f["S"]) / f["T"] - 1) < 1e-3
    # tilted barrier: closed exponent against the wave equation; the
    # tolerance covers corrections that fall off as 1/thickness
    for bias in (0.1, 1.0):
        t2 = transmission([(2 * f["d"], f["phi"], f["m"])], bias)
        t3 = transmission([(3 * f["d"], f["phi"], f["m"])], bias)
        assert abs(np.log(t2 / t3) / biased_exponent(f, bias) - 1) < 5e-3
    # two-band dispersion: eigenvalue at imaginary wave number
    f["S_gap"] = f["S"] * np.sqrt(1 - f["phi"] / f["gap"])
    coupling = np.sqrt(f["gap"] / (TWO_M * f["m"]))
    off = 1j * coupling * f["S_gap"] / (2 * f["d"])
    levels = np.linalg.eigvals(np.array([[f["gap"], off], [off, 0]]))
    assert min(abs(levels - (f["gap"] - f["phi"]))) < 1e-8
    # image energy against the explicit sum over image charges
    d, x = f["d"], 0.3 * f["d"]
    n = np.arange(1, 20001)
    series = -1 / (2 * x) + np.sum(1 / (n * d) - 1 / (2 * n * d - 2 * x)
                                  - 1 / (2 * n * d + 2 * x))
    explicit = E2 / (2 * f["opt"]) * series
    assert abs(explicit / image_energy(x, d, f["opt"]) - 1) < 1e-6
    f["S_image"] = image_exponent(f)
    f["thermal"], f["over"] = thermal_factor(f)

ox, hf = films["SiO2"], films["HfO2"]
ratio = (hf["eps"] * np.sqrt(hf["m"] * hf["phi"])
         / (ox["eps"] * np.sqrt(ox["m"] * ox["phi"])))
assert abs(hf["S_num"] / ox["S_num"] / ratio - 1) < 2e-4

# Gaussian capacitance per area (1/cm) converted, against the SI route
cap_gauss = eps_ox / (4 * np.pi * EOT * 1e-7)
cap = cap_gauss * 4 * np.pi * const.epsilon_0 * 1e-2 * 1e6
cap_si = laplace_charge([(EOT, eps_ox)]) * const.epsilon_0 * 1e9 * 1e2
assert abs(cap / cap_si - 1) < 1e-9

# interlayer stack with the same total capacitance
d_top = (EOT - INTERLAYER) * hf["eps"] / eps_ox
stack_charge = laplace_charge([(INTERLAYER, eps_ox), (d_top, hf["eps"])])
assert abs(stack_charge * EOT / eps_ox - 1) < 1e-9
s_stack = 2 * (ox["kappa"] * INTERLAYER + hf["kappa"] * d_top)
stack_t = [transmission([(a * INTERLAYER, ox["phi"], ox["m"]),
                         (a * d_top, hf["phi"], hf["m"])]) for a in (1, 2)]
assert abs(np.log(stack_t[0] / stack_t[1]) / s_stack - 1) < 1e-3

biased = {b: biased_exponent(hf, b) / biased_exponent(ox, b)
          for b in (0.1, 1.0)}
linear = ratio * (1 - 0.1 / 4 * (1 / hf["phi"] - 1 / ox["phi"]))
assert abs(biased[0.1] / linear - 1) < 5e-4

print(f"EOT: {EOT:.2f} nm; plate Fermi energy: {FERMI:.1f} eV")
print(f"capacitance per area: {cap:.3f} uF/cm2")
print(f"the same, Gaussian: {cap_gauss:.4e} 1/cm")
for name, f in films.items():
    print(f"{name}: eps {f['eps']:.1f}, phi {f['phi']:.2f} eV, m {f['m']:.2f}")
    print(f"{name} thickness: {f['d']:.3f} nm")
    print(f"{name} kappa: {f['kappa']:.3f} 1/nm")
    print(f"{name} exponent S: {f['S']:.3f}")
    print(f"{name} S from wave equation: {f['S_num']:.3f}")
    print(f"{name} prefactor: {f['pre']:.3f}")
    print(f"{name} transmission: {f['T']:.3e}")
print(f"thickness ratio HfO2/SiO2: {hf['d'] / ox['d']:.4f}")
print(f"kappa ratio HfO2/SiO2: {hf['kappa'] / ox['kappa']:.4f}")
print(f"exponent ratio R: {ratio:.4f}")
print(f"R from wave equation: {hf['S_num'] / ox['S_num']:.4f}")
print(f"decades between transmissions: {np.log10(ox['T'] / hf['T']):.2f}")
print(f"HfO2 EOT at the SiO2 exponent: {EOT / ratio:.3f} nm")
print(f"HfO2 thickness there: {hf['d'] / ratio:.3f} nm")
for bias in (0.1, 1.0):
    print(f"bias {bias:.1f} V: R = {biased[bias]:.4f}")
    print(f"  fields SiO2, HfO2: {10 * bias / ox['d']:.2f}, "
          f"{10 * bias / hf['d']:.2f} MV/cm")
print(f"first-order R at 0.1 V: {linear:.4f}")
print(f"rough breakdown SiO2, HfO2: {ox['fbd']:.0f}, {hf['fbd']:.0f} MV/cm")
print(f"stack: {INTERLAYER:.2f} nm SiO2 + {d_top:.3f} nm HfO2")
print(f"stack exponent: {s_stack:.3f}; over SiO2: {s_stack / ox['S']:.3f}")
print(f"rough optical eps SiO2, HfO2: {ox['opt']:.1f}, {hf['opt']:.1f}")
print(f"S with image force: {ox['S_image']:.3f}, {hf['S_image']:.3f}")
print(f"R with image force: {hf['S_image'] / ox['S_image']:.3f}")
print(f"rough gaps SiO2, HfO2: {ox['gap']:.1f}, {hf['gap']:.1f} eV")
print(f"S with two-band gap: {ox['S_gap']:.3f}, {hf['S_gap']:.3f}")
print(f"R with two-band gap: {hf['S_gap'] / ox['S_gap']:.3f}")
print(f"thermal factors at {TEMPERATURE:.0f} K, SiO2, HfO2: "
      f"{ox['thermal']:.3f}, {hf['thermal']:.3f}")
print(f"over-barrier part, HfO2: {hf['over']:.1e}")
for barrier in (1.3, 1.7):
    changed = ratio * np.sqrt(barrier / hf["phi"])
    print(f"R for HfO2 barrier {barrier:.1f} eV: {changed:.3f}")
print(f"R for HfO2 permittivity {18.0:.0f}: {ratio * 18.0 / hf['eps']:.3f}")
print("finished without a failed check")
```

Output:

```
EOT: 1.00 nm; plate Fermi energy: 5.0 eV
capacitance per area: 3.453 uF/cm2
the same, Gaussian: 3.1035e+06 1/cm
SiO2: eps 3.9, phi 3.10 eV, m 0.42
SiO2 thickness: 1.000 nm
SiO2 kappa: 5.846 1/nm
SiO2 exponent S: 11.692
SiO2 S from wave equation: 11.692
SiO2 prefactor: 3.852
SiO2 transmission: 3.222e-05
HfO2: eps 22.0, phi 1.50 eV, m 0.17
HfO2 thickness: 5.641 nm
HfO2 kappa: 2.587 1/nm
HfO2 exponent S: 29.187
HfO2 S from wave equation: 29.187
HfO2 prefactor: 3.694
HfO2 transmission: 7.790e-13
thickness ratio HfO2/SiO2: 5.6410
kappa ratio HfO2/SiO2: 0.4426
exponent ratio R: 2.4964
R from wave equation: 2.4965
decades between transmissions: 7.62
HfO2 EOT at the SiO2 exponent: 0.401 nm
HfO2 thickness there: 2.260 nm
bias 0.1 V: R = 2.4744
  fields SiO2, HfO2: 1.00, 0.18 MV/cm
bias 1.0 V: R = 2.2048
  fields SiO2, HfO2: 10.00, 1.77 MV/cm
first-order R at 0.1 V: 2.4750
rough breakdown SiO2, HfO2: 10, 4 MV/cm
stack: 0.50 nm SiO2 + 2.821 nm HfO2
stack exponent: 20.440; over SiO2: 1.748
rough optical eps SiO2, HfO2: 2.1, 4.0
S with image force: 8.661, 27.216
R with image force: 3.142
rough gaps SiO2, HfO2: 9.0, 5.8 eV
S with two-band gap: 9.466, 25.131
R with two-band gap: 2.655
thermal factors at 360 K, SiO2, HfO2: 1.006, 1.177
over-barrier part, HfO2: 4.8e-09
R for HfO2 barrier 1.3 eV: 2.324
R for HfO2 barrier 1.7 eV: 2.658
R for HfO2 permittivity 18: 2.043
finished without a failed check
```
